# Stiffness of thin films and wires: the Miller–Shenoy scaling

A plate or wire whose surfaces resist stretching differently from its interior has a size-dependent stiffness. If $D$ is the stiffness with surfaces and $D_0$ the stiffness computed from bulk elasticity, then

$$\frac{D-D_0}{D_0}=\alpha\,\frac{S}{E\,t}.$$

Here $S$ is the surface stiffness (force per length), $E$ the bulk modulus that belongs to the deformation, and $t$ the plate thickness, the side of a square wire or the diameter of a circular wire. The factor $\alpha$ is 2 for a plate in tension, 6 for a plate in bending, 4 for either wire in tension and 8 for either wire in bending. The derivation below also fixes which $E$ and which $S$ to insert.

## 1. Premises and conventions

1. The bulk is a homogeneous cubic crystal with constants $C_{11}$, $C_{12}$, $C_{44}$. Its energy density is quadratic in the strain, and the strain is linear in the displacement gradients.
2. The axes $x,y,z$ lie along the cube axes. A plate occupies $-t/2<z<t/2$ and is loaded along $x$. A wire has its axis along $x$.
3. Each surface is a sheet of zero thickness bonded to the bulk, so it has the in-plane strain of the bulk beneath it. All surfaces of a body have the same properties.
4. The surface energy is counted per unit of undeformed area. It is a polynomial of second degree in the in-plane surface strain.
5. A plate is held at $\varepsilon_{yy}=\varepsilon_{xy}=0$ while it is loaded. A wire is free to contract sideways.
6. Tensile strain is positive. The curvature $\kappa$ is positive when the side $z>0$ is stretched.

For a plate, premises 4 and 5 leave one variable in the surface energy, the axial strain $\varepsilon$:

$$\gamma(\varepsilon)=\gamma_0+\tau_0\,\varepsilon+\tfrac12 S\,\varepsilon^2 .$$

The surface stress is the derivative, $\tau=\tau_0+S\varepsilon$. Thus $\tau_0$ is the surface stress at zero strain, and $S$ is the rate at which the surface stress changes with strain. These are two different quantities with the same unit, N/m.

## 2. The bulk modulus of the plate

Let the axial strain at some height be $\varepsilon$. With $\varepsilon_{yy}=0$ and no shear, the bulk energy density is

$$w=\tfrac12C_{11}\varepsilon^2+C_{12}\,\varepsilon\,\varepsilon_{zz}+\tfrac12C_{11}\varepsilon_{zz}^2 .$$

The faces carry no normal load, so we look for a state with $\sigma_{zz}=\partial w/\partial\varepsilon_{zz}=0$. This gives

$$\varepsilon_{zz}=-\frac{C_{12}}{C_{11}}\,\varepsilon .$$

Inserting it into $w$ gives

$$w=\tfrac12E_p\,\varepsilon^2,\qquad E_p=C_{11}-\frac{C_{12}^2}{C_{11}} .$$

$E_p$ is the modulus to use for the plate. It differs from Young's modulus because the plate cannot contract along $y$.

We must check that such a state exists when the plate is stretched and bent. Take the displacements

$$u_x=(\varepsilon_0+\kappa z)\,x,\qquad u_y=0,$$

$$u_z=-\tfrac12\kappa x^2-\frac{C_{12}}{C_{11}}\left(\varepsilon_0z+\tfrac12\kappa z^2\right).$$

Differentiation gives $\varepsilon_{xx}=\varepsilon_0+\kappa z$ and the required $\varepsilon_{zz}$. The shear strain is $\varepsilon_{xz}=\tfrac12(\kappa x-\kappa x)=0$. The stress $\sigma_{xx}=E_p(\varepsilon_0+\kappa z)$ does not depend on $x$, and $\sigma_{xz}=\sigma_{zz}=0$, so the forces balance inside the plate.

The forces balance at the faces too. A surface stress acts on the bulk through its gradient $\partial\tau/\partial x$, and this vanishes because the strain of each face is uniform. The displacement field is therefore an equilibrium state of the plate with its surfaces, for any $\varepsilon_0$ and $\kappa$.

## 3. Energy of the plate

The strains of the upper and lower face are $\varepsilon_0+\kappa t/2$ and $\varepsilon_0-\kappa t/2$. Per unit area of plate, the energy is

$$U=\tfrac12E_p\int_{-t/2}^{t/2}(\varepsilon_0+\kappa z)^2\,dz+\gamma\!\left(\varepsilon_0+\tfrac{\kappa t}{2}\right)+\gamma\!\left(\varepsilon_0-\tfrac{\kappa t}{2}\right).$$

The pieces are:

- **Bulk.** The term linear in $z$ integrates to zero, and $\int z^2dz=t^3/12$. This leaves $\tfrac12E_pt\,\varepsilon_0^2+\tfrac12E_p\frac{t^3}{12}\kappa^2$.
- **Surface, linear terms.** The contributions of $\kappa$ cancel between the faces. This leaves $2\tau_0\varepsilon_0$.
- **Surface, quadratic terms.** The cross terms cancel. This leaves $S\varepsilon_0^2+S\frac{t^2}{4}\kappa^2$.

Collecting them,

$$U=2\gamma_0+2\tau_0\varepsilon_0+\tfrac12(E_pt+2S)\,\varepsilon_0^2+\tfrac12\left(\frac{E_pt^3}{12}+\frac{St^2}{2}\right)\kappa^2 .$$

Stretching and bending are decoupled because the two faces are alike.

## 4. The two plate stiffnesses

Let $N$ be the axial force and $m$ the bending moment, each per unit width. Their work per unit plate area is $dU=N\,d\varepsilon_0+m\,d\kappa$, so $N=\partial U/\partial\varepsilon_0$ and $m=\partial U/\partial\kappa$. The stiffness is the derivative of the load with respect to its own deformation.

**Tension.**

$$D=\frac{\partial^2U}{\partial\varepsilon_0^2}=E_pt+2S,\qquad D_0=E_pt,\qquad \frac{D-D_0}{D_0}=2\,\frac{S}{E_pt}.$$

**Bending.**

$$D=\frac{\partial^2U}{\partial\kappa^2}=\frac{E_pt^3}{12}+\frac{St^2}{2},\qquad D_0=\frac{E_pt^3}{12},\qquad \frac{D-D_0}{D_0}=6\,\frac{S}{E_pt}.$$

No expansion in $S$ was made, so under the premises both plate results hold to all orders in $S/(E_pt)$.

The stress $\tau_0$ has dropped out of both stiffnesses. What it does is shift the unloaded state: setting $N=0$ gives $\varepsilon_0=-2\tau_0/(E_pt+2S)$. A positive $\tau_0$ thus shortens the free plate if $E_pt+2S>0$. The second derivatives of a quadratic energy are the same at the shifted state. This conclusion rests on premise 1, which leaves out strain-dependent elastic constants and terms of second order in the displacement gradients.

The sign of $S$ is not fixed by these premises. Stability against uniform stretching and bending requires both values of $D$ to be positive, that is, $S>-E_pt/2$ and $S>-E_pt/6$. The second condition implies the first. For negative $S$, both conditions hold when $t>6|S|/E_p$. Stability against non-uniform deformations is not examined here.

## 5. Wires: which modulus, which surface stiffness

**Bulk.** A wire can contract sideways. For uniaxial stress along a cube axis, both transverse strains equal $-\nu\varepsilon$. The condition of zero transverse stress is

$$C_{12}\varepsilon-(C_{11}+C_{12})\,\nu\varepsilon=0,\qquad\text{so}\qquad \nu=\frac{C_{12}}{C_{11}+C_{12}} .$$

The axial stress is then $E_w\varepsilon$ with

$$E_w=C_{11}-2\nu C_{12}=C_{11}-\frac{2C_{12}^2}{C_{11}+C_{12}} .$$

In bending, $\varepsilon=\kappa z$, with $z$ measured from the centre of the section. The displacements

$$u_x=\kappa xz,\qquad u_y=-\nu\kappa yz,\qquad u_z=-\tfrac12\kappa\left[x^2+\nu(z^2-y^2)\right]$$

give $\varepsilon_{yy}=\varepsilon_{zz}=-\nu\kappa z$ and no shear. The bulk without surface terms is therefore in uniaxial stress in bending as well as in tension.

**Surface.** Let $s$ be the direction along the perimeter. The quadratic part of the surface energy is

$$\tfrac12\left(S_{11}\varepsilon_{xx}^2+2S_{12}\varepsilon_{xx}\varepsilon_{ss}+S_{22}\varepsilon_{ss}^2\right)$$

plus terms that contain the shear $\varepsilon_{xs}$. The linear part may be omitted here. Minimising a quadratic function over some of its variables leaves a quadratic function of the others, and linear terms in the original do not enter its second derivatives.

The surface also pulls on the bulk sideways and changes the transverse strain. This change does not matter to first order in the surface constants. To see it, write the energy at fixed $\varepsilon$ or $\kappa$ as $U_b(q)+\lambda U_s(q)$. Here $q$ stands for all internal displacements, $U_b$ is the bulk part, $U_s$ the surface part, and $\lambda$ counts powers of the surface constants. With $q(\lambda)$ at the minimum,

$$\frac{d}{d\lambda}\left[U_b+\lambda U_s\right]_{\lambda=0}=U_s(q_0)+\left.\frac{\partial U_b}{\partial q}\right|_{q_0}\frac{dq}{d\lambda}=U_s(q_0),$$

because $q_0=q(0)$ minimises $U_b$. So we may evaluate the surface energy with the strains of the bulk solution.

Those strains are $\varepsilon_{ss}=-\nu\varepsilon_{xx}$ and $\varepsilon_{xs}=0$ at every point of the perimeter, since the transverse strain is the same in all transverse directions. The surface energy density becomes $\tfrac12S_w\varepsilon_{xx}^2$ with

$$S_w=S_{11}-2\nu S_{12}+\nu^2S_{22} .$$

For the plate, $\varepsilon_{yy}=0$ gives $S=S_{11}$ instead. The plate and the wire thus need different pairs, $(E_p,S_{11})$ and $(E_w,S_w)$.

## 6. Wires: integrals over the section

Let $A$ be the area of the cross-section and $P$ its perimeter. Define

$$I=\int z^2\,dA,\qquad J=\oint z^2\,ds .$$

The energy per unit length is $\tfrac12(E_wA+S_wP)\varepsilon^2$ in tension and $\tfrac12(E_wI+S_wJ)\kappa^2$ in bending. Hence, to first order in the surface constants,

$$\alpha_{\rm tension}=\frac{P\,t}{A},\qquad \alpha_{\rm bending}=\frac{J\,t}{I} .$$

**Square, side $t$, bent about an axis parallel to a side.** Here $A=t^2$, $P=4t$ and $I=t^4/12$. The two faces at $z=\pm t/2$ contribute $2t\,(t/2)^2=t^3/2$ to $J$. The other two contribute $2\int_{-t/2}^{t/2}z^2dz=t^3/6$. The sum is $J=2t^3/3$, so

$$\alpha_{\rm tension}=\frac{4t\cdot t}{t^2}=4,\qquad \alpha_{\rm bending}=\frac{2t^4/3}{t^4/12}=8 .$$

**Circle, diameter $t$.** Here $A=\pi t^2/4$, $P=\pi t$ and $I=\pi t^4/64$. With $z=\tfrac t2\sin\theta$ and $ds=\tfrac t2\,d\theta$,

$$J=\frac{t^3}{8}\int_0^{2\pi}\sin^2\theta\,d\theta=\frac{\pi t^3}{8} .$$

Therefore

$$\alpha_{\rm tension}=\frac{\pi t^2}{\pi t^2/4}=4,\qquad \alpha_{\rm bending}=\frac{\pi t^4/8}{\pi t^4/64}=8 .$$

## 7. One rule behind the factors

Cover the body with a thin skin of its own bulk material, of thickness $\delta$. To first order in $\delta$ the skin adds $E\delta P$ to the tensile stiffness and $E\delta J$ to the bending stiffness. It therefore acts like a surface with $S=E\delta$. For a plate, the two faces take the place of the perimeter.

The covered body has the old shape with $t$ replaced by $t+2\delta$. For the square this neglects the corners, whose area is of order $\delta^2$. If $D_0\propto t^n$, the relative change is

$$\frac{(t+2\delta)^n-t^n}{t^n}=2n\,\frac{\delta}{t}+O(\delta^2) .$$

Comparison with $\alpha S/(Et)=\alpha\delta/t$ gives $\alpha=2n$.

| Body and load | $D_0\propto$ | $\alpha=2n$ | Constants |
|---|---|---|---|
| Plate, tension | $t$ | 2 | $E_p,\ S_{11}$ |
| Plate, bending | $t^3$ | 6 | $E_p,\ S_{11}$ |
| Square or circular wire, tension | $t^2$ | 4 | $E_w,\ S_w$ |
| Square or circular wire, bending | $t^4$ | 8 | $E_w,\ S_w$ |

The same argument shows that a value of $S$ needs a stated thickness convention. Suppose that someone places each face of a plate farther out by $\delta$, so that $t'=t+2\delta$. The tensile stiffness of the real plate is unchanged, which requires

$$E_pt'+2S'=E_pt+2S,\qquad\text{so}\qquad S'=S-E_p\delta .$$

With this $S'$ the bending stiffness is also unchanged to first order in $S/(E_pt)$ and $\delta/t$. So $S$ and $t$ must come from the same convention.

## 8. Illustration: Si(001) plates

Consider Si(001) plates between 2 and 20 nm thick, loaded along [100] and held at fixed width. The compiled bulk constants (Oses 2018) are $C_{11}=$ 165.64 GPa and $C_{12}=$ 63.94 GPa. They give

$$E_p=C_{11}-\frac{C_{12}^2}{C_{11}},$$

which is 141.0 GPa.

For the surface we assume a negative $S$ of magnitude 10 N/m on both faces, with $t$ measured in the matching convention. The percentages below are therefore results of this model. The ratio $|S|/E_p$ is a length of 0.0709 nm. The condition $t>6|S|/E_p$ for positive stiffnesses requires a thickness above 0.426 nm, which all the plates satisfy.

| $t$ (nm) | Change in tension, $2S/(E_pt)$ (%) | Change in bending, $6S/(E_pt)$ (%) |
|---|---|---|
| 2 | −7.09 | −21.3 |
| 5 | −2.84 | −8.51 |
| 10 | −1.42 | −4.26 |
| 20 | −0.709 | −2.13 |

For the thinnest plate, the bending stiffness per unit width falls from $D_0=E_pt^3/12=$ 587 eV to $D=$ 462 eV. The softening in bending reaches 5 % at

$$t=\frac{6|S|}{E_p}\cdot\frac{D_0}{D_0-D},$$

which is 8.51 nm. Thinner plates of this model soften by more than that, and thicker ones by less.